# Dimmock Model of an L Valley Through the PbTe–SnTe Gap Inversion: test program

```python
# Dimmock model of one L valley of Pb(1-x)Sn(x)Te (virtual crystal), z along [111].
# H = (g/2+am)(1+tz)/2 - (g/2+ap)(1-tz)/2 + tx sigma.q ; tz=+1: L6-, tz=-1: L6+
# g = E(L6-)-E(L6+) = g0 - beta x, D=|g|, am/ap far-band kinetic terms (masses m-, m+),
# q = (vt kx, vt ky, vl kz), Q=q^2, EP = 2 m0 v^2, s = hbar^2 k^2/m0 (eV), masses in m0.
# Under test: E = a +- sqrt(M^2+Q), a=(am-ap)/2, b=(am+ap)/2, M=g/2+b, and what follows:
# edge masses, nonparabolicity, finite-energy masses, density, parity weight,
# curvature thresholds, off-L valence maximum, mirror Chern jump. Energies eV, k 1/angstrom.
import itertools
import numpy as np, sympy as sp
from scipy import constants as sc
from scipy.optimize import brentq, minimize
from scipy.integrate import quad
from scipy.linalg import expm

c0 = sc.hbar**2/sc.m_e/sc.e*1e20
g0, beta, eps = 0.2, 0.5, 0.1
EP = np.array([6.0, 0.5]); mm = np.array([0.06, 0.5]); mp_ = np.array([0.1, 1.0])  # (t, l)
v2 = EP/2; hv = np.sqrt(v2*c0); A = (1/mm-1/mp_)/4; B = (1/mm+1/mp_)/4
gap = lambda x: g0-beta*x
s0 = np.eye(2); sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
TZ = np.kron(sig[2], s0); PM = (np.eye(4)+TZ)/2; PP = (np.eye(4)-TZ)/2
TXS = np.array([np.kron(sig[0], s) for s in sig]); Z = np.array([0., 0., 1.])
rng = np.random.default_rng(1)

def ham(k, g, far=1.0, sgn=1.0, n=Z):
    k = np.asarray(k, float); kl = np.asarray(k@n); kt = k-kl[..., None]*n
    st, sl = c0*np.sum(kt**2, -1), c0*kl**2
    am = np.asarray(g/2+far*(st/mm[0]+sl/mm[1])/2); ap = np.asarray(g/2+far*(st/mp_[0]+sl/mp_[1])/2)
    q = hv[0]*kt+sgn*hv[1]*kl[..., None]*n
    return np.einsum('...i,iab->...ab', q, TXS)+am[..., None, None]*PM-ap[..., None, None]*PP
def kvec(st, sl, phi=0.7):
    kt = np.sqrt(st/c0)
    return np.stack([kt*np.cos(phi), kt*np.sin(phi), np.sqrt(sl/c0)], -1)
lev = lambda k, g, far=1.0: np.linalg.eigvalsh(ham(k, g, far))
def taylor(f, smax):
    t = np.linspace(0, 1, 12); c = np.polynomial.polynomial.polyfit(t, f(t*smax), 5)
    return c[1]/smax, c[2]/smax**2
def band_taylor(g, w, idx):
    return taylor(lambda s: lev(kvec(w[0]*s, w[1]*s), g)[:, idx], 0.004*g*g/(v2@w))
def weight(k, g, cols):
    U = np.linalg.eigh(ham(k, g))[1][:, cols]
    return np.trace(U.conj().T@PM@U).real/2

print(f"hbar^2/m0 = {c0:.5f} eV A^2")
print(f"g0 = {g0} eV, beta = {beta} eV, x_c = {g0/beta:.3f}, g(1) = {gap(1):.3f} eV")
print(f"EP_t, EP_l = {EP[0]}, {EP[1]} eV; EP_t/EP_l = {EP[0]/EP[1]:.2f}; vt/vl = {hv[0]/hv[1]:.4f}")
print(f"far masses (m0): mt- {mm[0]}, ml- {mm[1]}, mt+ {mp_[0]}, ml+ {mp_[1]}")
print(f"hbar v_t, hbar v_l = {hv[0]:.4f}, {hv[1]:.4f} eV A")
print(f"A_t, A_l = {A[0]:.4f}, {A[1]:.4f}; B_t, B_l = {B[0]:.4f}, {B[1]:.4f} (1/m0)")

# symmetry: count all invariant terms of each order in k
def rot(ax, th):
    K = np.cross(np.eye(3), np.eye(3)[ax])
    return np.kron(s0, expm(-0.5j*th*sig[ax])), expm(th*K), False
gens = [rot(2, 2*np.pi/3), rot(0, np.pi), (-TZ, -np.eye(3), False), (np.kron(s0, 1j*sig[1]), -np.eye(3), True)]
for U, R, anti in gens+[rot(2, 0.37)]:
    k = 0.05*rng.normal(size=3); H = ham(k, 0.13); H = H.conj() if anti else H
    assert np.allclose(U@H@U.conj().T, ham(R@k, 0.13), atol=1e-12)
pa = [s0]+list(sig); G = np.array([np.kron(a, b) for a in pa for b in pa])
def count(deg, gs):
    ex = np.array([e for e in itertools.product(range(deg+1), repeat=3) if sum(e) == deg]); rows = []
    for U, R, anti in gs:
        GU = (U@(G.conj() if anti else G)@U.conj().T).reshape(16, 16)
        for k in rng.normal(size=(20, 3)):
            blk = np.kron(GU.T, np.prod(k**ex, 1)[None])-np.kron(G.reshape(16, 16).T, np.prod((R@k)**ex, 1)[None])
            rows += [blk.real, blk.imag]
    sv = np.linalg.svd(np.vstack(rows), compute_uv=False)
    return int(np.sum(sv < 1e-8*sv[0]))
n3 = [count(d, gens) for d in range(4)]; nax = [count(d, gens+[rot(2, 0.37)]) for d in range(4)]
assert n3 == [2, 2, 4, 7] and nax == [2, 2, 4, 4]
print(f"invariants at order k^0..k^3: D3d {n3}, axial {nax}")

# parity of p Bloch sums at L in rocksalt (a = 1), about cation and anion sites
ijk = np.array(list(itertools.product(range(-6, 7), repeat=3)))
def bloch(r, odd):
    m = ijk[ijk.sum(1) % 2 == odd]; d = r-m/2
    return np.sum(np.exp(0.5j*np.pi*m.sum(1))*d.sum(1)*np.exp(-np.sum(d**2, 1)/0.35**2))
r = np.array([0.11, 0.2, 0.07]); par = []
for cen in (np.zeros(3), np.array([0.5, 0, 0])):
    par += [bloch(cen-r, o)/bloch(cen+r, o) for o in (0, 1)]
assert np.allclose(par, [-1, 1, 1, -1], atol=1e-9)
print("parity (cation p, anion p): cation centre %+.0f %+.0f, anion centre %+.0f %+.0f" % tuple(np.real(par)))

# far bands: curvature of an 8x8 toy model against second-order partitioning
E1, E2, F1, F2 = -2.0, 2.5, np.array([30., 4.]), np.array([25., 6.])
def lev8(k, g):
    S = lambda e: sum(np.sqrt(e[i//2]*c0/2)*k[i]*sig[i] for i in range(3))
    O = 0*s0
    H = np.block([[g/2*s0, S(EP), S(F1), O], [S(EP), -g/2*s0, O, S(F2)],
                  [S(F1), O, E1*s0, S(F2)], [O, S(F2), S(F2), E2*s0]])
    return np.linalg.eigvalsh(H)+c0*(k@k)/2
for j in (0, 1):
    w = np.eye(2)[j]
    for idx, pred in ((5, 1+F1[j]/(g0/2-E1)+EP[j]/g0), (2, 1+F2[j]/(-g0/2-E2)-EP[j]/g0)):
        c1 = taylor(lambda s: np.array([lev8(k, g0)[idx] for k in kvec(w[0]*s, w[1]*s)]), 0.002*g0**2/v2[j])[0]
        assert abs(2*c1-pred) < 1e-5*abs(pred)

# secular determinant and spectrum
E, g, am, ap, x1, x2, x3 = sp.symbols('E g am ap x1 x2 x3', real=True)
Sq = sp.Matrix([[x3, x1-sp.I*x2], [x1+sp.I*x2, -x3]]); I2 = sp.eye(2)
Hs = sp.Matrix(sp.BlockMatrix([[(g/2+am-E)*I2, Sq], [Sq, (-g/2-ap-E)*I2]]))
assert sp.expand(Hs.det(method='berkowitz')-((E-g/2-am)*(E+g/2+ap)-x1**2-x2**2-x3**2)**2) == 0
for gg in (0.2, 0.0, -0.25):
    for s in rng.uniform(0.001, 0.05, size=(5, 2)):
        M = gg/2+B@s; R = np.sqrt(M*M+v2@s); k = kvec(*s)
        assert np.allclose(lev(k, gg), A@s+R*np.array([-1, -1, 1, 1]), atol=1e-12)
        assert abs(weight(k, gg, [2, 3])-(1+M/R)/2) < 1e-10
for j, k in enumerate(([1e-7, 0, 0], [0, 0, 1e-7])):
    assert np.allclose(lev(k, 0.0)/1e-7, hv[j]*np.array([-1, -1, 1, 1]), rtol=1e-5)

# band-edge masses, and quartic terms of this truncated H only: k^3 off-diagonal and k^4
# diagonal terms left out of H also enter E at order k^4. Where v^2+2gB nearly cancels, as at
# x=0.8, they can change the size and even the sign of alpha.
def inv_edge(g):
    return (1/mm+EP/g, 1/mp_+EP/g) if g > 0 else (-1/mp_-EP/g, -1/mm-EP/g)
print("edge: x, g(eV), parity of c at L, mct, mcl, mvt, mvl (m0), mcl/mct")
xs = (0.0, 0.2, 0.38, 0.42, 0.6, 0.8, 1.0); alpha = {}
for x in xs:
    g = gap(x); D = abs(g); ic, iv = inv_edge(g)
    for w in (np.array([1., 0]), np.array([0, 1.]), np.array([0.1, 0.9])):
        q, b = v2@w, B@w
        for idx, sg, im in ((3, 1, ic), (0, -1, iv)):
            c1, c2 = band_taylor(g, w, idx)
            assert abs(c1-sg*(im@w)/2) < 1e-5*q/D
            assert abs(c2+sg*q*(q+2*g*b)/D**3) < 1e-3*q*q/D**3
    alpha[x] = np.r_[4*v2*(v2+2*g*B)/D**3/ic**2, 4*v2*(v2+2*g*B)/D**3/iv**2]
    pc = 1-2*weight(np.zeros(3), g, [2, 3]); assert abs(pc+np.sign(g)) < 1e-12
    print(f" {x:.2f} {g:+.3f} {pc:+.0f} {1/ic[0]:.5f} {1/ic[1]:.4f} {1/iv[0]:.5f} {1/iv[1]:.4f} {ic[0]/ic[1]:.2f}")
print("alpha (1/eV): x, ct, cl, vt, vl, 1/D")
for x in (0.0, 0.2, 0.6, 0.8):
    print(f" {x:.2f} "+" ".join(f"{a:.3f}" for a in alpha[x])+f" {1/abs(gap(x)):.3f}")

# finite energy above the conduction edge
def root_s(E, g, j, so=0.0, far=1.0):
    o = 1-j; X = E-g/2-far*so/(2*mm[o]); Y = E+g/2+far*so/(2*mp_[o])
    a = far**2/(4*mm[j]*mp_[j]); b = v2[j]+far*(Y/(2*mm[j])-X/(2*mp_[j])); c = X*Y-v2[o]*so
    return 2*c/(b+np.sqrt(b*b+4*a*c))
def mom_mass(E, g, j):
    s = root_s(E, g, j); X = E-g/2-s/(2*mm[j]); Y = E+g/2+s/(2*mp_[j])
    return (X+Y)/(2*v2[j]+Y/mm[j]-X/mp_[j])
def dens(E, g, far=1.0):
    km = np.sqrt(root_s(E, g, 1, 0, far)/c0)
    I = quad(lambda kz: root_s(E, g, 0, c0*kz*kz, far)/c0, 0, km, epsabs=0, epsrel=1e-11)[0]
    return 8/(2*np.pi)**3*2*np.pi*I
ray = lambda E, g, u, far=1.0: brentq(lambda p: lev(p*u, g, far)[3]-E, 0, 1, xtol=1e-14)
def dens_rays(E, g, far=1.0, lam=3.5):
    ct, wt = np.polynomial.legendre.leggauss(32); ct, wt = (ct+1)/2, wt/2
    I = sum(w*ray(E, g, np.array([np.sqrt(1-c*c), 0, lam*c]), far)**3/3 for c, w in zip(ct, wt))
    return 8/(2*np.pi)**3*4*np.pi*lam*I
n_kane = lambda e, D: 4/(3*np.pi**2)*(e*(e+D))**1.5/(hv[0]**2*hv[1])
n_par = lambda e, g: 4/(3*np.pi**2)*(2*e/c0)**1.5/(inv_edge(g)[0][0]*np.sqrt(inv_edge(g)[0][1]))
axes = (np.array([1., 0, 0]), Z)
print(f"eps = {eps} eV: x, kt, kl (1/A), kl/kt, mt, ml (m0), L6- weight on t and l axes")
xf = (0.0, 0.2, 0.4, 0.6, 0.8, 1.0)
for x in xf:
    g = gap(x); E = abs(g)/2+eps; ks, ms, ws = [], [], []
    for j, u in enumerate(axes):
        k = np.sqrt(root_s(E, g, j)/c0); h = 1e-4*k
        assert abs(k-ray(E, g, u)) < 1e-10
        fd = c0*k*2*h/(lev((k+h)*u, g)[3]-lev((k-h)*u, g)[3])
        assert abs(fd/mom_mass(E, g, j)-1) < 1e-6
        ks.append(k); ms.append(mom_mass(E, g, j)); ws.append(weight(k*u, g, [2, 3]))
    print(f" {x:.1f} {ks[0]:.5f} {ks[1]:.5f} {ks[1]/ks[0]:.3f} {ms[0]:.5f} {ms[1]:.4f} {ws[0]:.3f} {ws[1]:.3f}")
assert abs(mom_mass(1e-5, 0.0, 0)/(1e-5/v2[0])-1) < 1e-3
print(f"Dirac-cone masses eps/v^2 at x_c: {eps/v2[0]:.5f}, {eps/v2[1]:.4f} m0")
shape = lambda e, far: ray(g0/2+e, g0, axes[1], far)/ray(g0/2+e, g0, axes[0], far)
assert all(abs(shape(e, 0.0)-hv[0]/hv[1]) < 1e-9 for e in (0.02, 0.3))
assert abs(shape(0.02, 1.0)-shape(0.3, 1.0)) > 1e-2
print(f"x=0 axis ratio kl/kt at eps = 0.02, 0.3 eV: {shape(0.02, 1.0):.4f}, {shape(0.3, 1.0):.4f}")
assert abs(dens_rays(g0/2+eps, g0, 0.0)/n_kane(eps, g0)-1) < 1e-7
assert abs(dens(g0/2+1e-5, g0)/n_par(1e-5, g0)-1) < 1e-3
print("4-valley density at eps: x, n (1/A^3), n (1/cm^3), n/n_Kane, n/n_parabolic")
for x in xf:
    g = gap(x); n = dens(abs(g)/2+eps, g)
    assert abs(dens_rays(abs(g)/2+eps, g)/n-1) < 1e-7
    rp = f"{n/n_par(eps, g):.3f}" if abs(g) > 1e-9 else "none"
    print(f" {x:.1f} {n:.4e} {n*1e24:.4e} {n/n_kane(eps, abs(g)):.3f} {rp}")

# parity crossover ellipsoid, curvature thresholds, off-L maximum
for x in (0.6, 0.8, 1.0):
    g = gap(x); kc = np.sqrt(-g/(2*B)/c0)
    for j, u in enumerate(axes):
        assert abs(brentq(lambda p: weight(p*u, g, [2, 3])-0.5, 1e-4, 1, xtol=1e-13)-kc[j]) < 1e-9
    print(f"weight-1/2 semi-axes x={x}: kt {kc[0]:.5f}, kl {kc[1]:.5f} 1/A")
for j, name in enumerate("tl"):
    w = np.eye(2)[j]; cu = lambda g, i: band_taylor(g, w, i)[0]
    pred = (EP[j]*mm[j], EP[j]*mp_[j], 2*EP[j]/(1/mm[j]+1/mp_[j]))
    for f, p in zip((lambda g: cu(g, 0), lambda g: cu(g, 3), lambda g: cu(g, 3)-cu(g, 0)), pred):
        assert abs(brentq(f, -1, -0.05)+p) < 1e-5
    print(f"threshold D, axis {name}: valence {pred[0]:.3f}, conduction {pred[1]:.3f}, gap {pred[2]:.3f} eV")
print(f"valence curvature along z changes sign at x = {(g0+EP[1]*mm[1])/beta:.3f}")
KT, KZ = np.meshgrid(np.linspace(0, 0.3, 101), np.linspace(0, 0.4, 141), indexing='ij')
grid = np.stack([KT, 0*KT, KZ], -1)
assert np.argmax(lev(grid, gap(0.8))[..., 0]) == 0
g = gap(1.0); eg = lev(grid, g); assert np.argmin(eg[..., 3]) == 0
i0 = np.unravel_index(np.argmax(eg[..., 0]), KT.shape)
opt = minimize(lambda p: -lev([p[0], 0, p[1]], g)[0], [KT[i0]+0.002, KZ[i0]], method='Nelder-Mead',
               options=dict(xatol=1e-9, fatol=1e-14, maxiter=3000, maxfev=3000))
R = np.sqrt(-mm[1]*mp_[1]*v2[1]*(v2[1]+2*B[1]*g)); s = (A[1]*R-v2[1]/2-B[1]*g/2)/B[1]**2
kz = np.sqrt(s/c0); Ev = A[1]*s-R
assert abs(opt.x[0]) < 1e-5 and abs(abs(opt.x[1])-kz) < 1e-5 and abs(-opt.fun-Ev) < 1e-9
print(f"x=1 valence maximum: R = {R:.5f} eV, s = {s:.5f} eV, kz = {kz:.5f} 1/A")
print(f" E = {Ev:.5f} eV, {Ev+abs(g)/2:.5f} eV above L, L6- weight {weight(kz*Z, g, [0, 1]):.3f}")

# mirror Chern numbers in the plane kx = ky (cubic axes), mirror = i tz sigma.m
mn = np.array([1, -1, 0])/np.sqrt(2); Mh = np.kron(sig[2], np.einsum('i,iab->ab', mn, sig))
Vm = np.linalg.eigh(Mh)[1]; e1 = np.array([1, 1, 0])/np.sqrt(2)
rr = np.r_[0.05*np.tan(np.linspace(0, np.pi/2, 161)[:-1]), 1e4]; ph = np.linspace(0, 2*np.pi, 120, endpoint=False)
plane = rr[:, None, None]*(np.cos(ph)[:, None]*e1+np.sin(ph)[:, None]*Z)[None]
def chern(g, n, sector=1, far=1.0, sgn=1.0):
    H = ham(plane, g, far, sgn, n); V = Vm[:, 2:] if sector > 0 else Vm[:, :2]
    assert np.allclose(H[40, 7]@Mh, Mh@H[40, 7], atol=1e-12)
    u = np.linalg.eigh(V.conj().T@H@V)[1][..., 0]; un = np.roll(u, -1, 1)
    ov = lambda a, b: np.sum(a.conj()*b, -1)
    c = np.angle(ov(u[:-1], u[1:])*ov(u[1:], un[1:])*ov(un[1:], un[:-1])*ov(un[:-1], u[:-1])).sum()/(2*np.pi)
    assert abs(c-round(c)) < 1e-3
    return int(round(c))
n1 = np.array([1, 1, 1])/np.sqrt(3); n2 = np.array([1, 1, -1])/np.sqrt(3); gp, gm = gap(0.2), gap(0.6)
Cp, Cm, C2 = chern(gp, n1), chern(gm, n1), chern(gm, n2)
assert Cp == 0 and abs(Cm) == 1 and C2 == Cm and chern(gp, n2) == 0
assert chern(gm, n1, -1) == -Cm and chern(gm, n1, sgn=-1.0) == -Cm
Rp, Rm = chern(gp, n1, far=-1.0), chern(gm, n1, far=-1.0)
assert Rm-Rp == Cm-Cp and Rm == 0
print(f"|C(+i)| per valley: x=0.2 {abs(Cp)}, x=0.6 {abs(Cm)}; with B reversed {abs(Rp)}, {abs(Rm)}")
print(f"mirror Chern jump, two valleys: {abs(Cm+C2-2*Cp)}")
bv = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
Ls = [n for n in itertools.product((0, 1), repeat=3) if abs(np.sum((np.array(n)@bv/2)**2)-0.75) < 1e-12]
weak = [sum(n[i] for n in Ls) for i in range(3)]
def fixed(n):
    k = np.array(n)@bv/2; c = (k[[1, 0, 2]]-k)@np.linalg.inv(bv)
    return np.allclose(c, np.round(c))
nmir = sum(fixed(n) for n in Ls)
assert len(Ls) == 4 and weak == [2, 2, 2] and nmir == 2
print(f"L points: total {len(Ls)}, in weak-index planes {weak}, in mirror plane {nmir}")
print("every check passed")
```

Printed output:

```
hbar^2/m0 = 7.61996 eV A^2
g0 = 0.2 eV, beta = 0.5 eV, x_c = 0.400, g(1) = -0.300 eV
EP_t, EP_l = 6.0, 0.5 eV; EP_t/EP_l = 12.00; vt/vl = 3.4641
far masses (m0): mt- 0.06, ml- 0.5, mt+ 0.1, ml+ 1.0
hbar v_t, hbar v_l = 4.7812, 1.3802 eV A
A_t, A_l = 1.6667, 0.2500; B_t, B_l = 6.6667, 0.7500 (1/m0)
invariants at order k^0..k^3: D3d [2, 2, 4, 7], axial [2, 2, 4, 4]
parity (cation p, anion p): cation centre -1 +1, anion centre +1 -1
edge: x, g(eV), parity of c at L, mct, mcl, mvt, mvl (m0), mcl/mct
 0.00 +0.200 -1 0.02143 0.2222 0.02500 0.2857 10.37
 0.20 +0.100 -1 0.01304 0.1429 0.01429 0.1667 10.95
 0.38 +0.010 -1 0.00162 0.0192 0.00164 0.0196 11.86
 0.42 -0.010 +1 0.00169 0.0204 0.00171 0.0208 12.04
 0.60 -0.100 +1 0.02000 0.2500 0.02308 0.3333 12.50
 0.80 -0.200 +1 0.05000 0.6667 0.07500 2.0000 13.33
 1.00 -0.300 +1 0.10000 1.5000 0.30000 -3.0000 15.00
alpha (1/eV): x, ct, cl, vt, vl, 1/D
 0.00 3.903 3.395 5.312 5.612 5.000
 0.20 8.847 8.163 10.612 11.111 10.000
 0.60 8.000 6.250 10.651 11.111 10.000
 0.80 1.250 -2.778 2.812 -25.000 5.000
eps = 0.1 eV: x, kt, kl (1/A), kl/kt, mt, ml (m0), L6- weight on t and l axes
 0.0 0.02741 0.08632 3.149 0.03477 0.3337 0.863 0.884
 0.2 0.02454 0.07871 3.207 0.03129 0.3090 0.783 0.809
 0.4 0.01949 0.06446 3.307 0.02663 0.2776 0.601 0.629
 0.6 0.02909 0.09595 3.299 0.04131 0.4137 0.475 0.510
 0.8 0.03762 0.12350 3.283 0.05633 0.5406 0.423 0.462
 1.0 0.04582 0.14943 3.261 0.07053 0.6480 0.403 0.446
Dirac-cone masses eps/v^2 at x_c: 0.03333, 0.4000 m0
x=0 axis ratio kl/kt at eps = 0.02, 0.3 eV: 3.2043, 3.0598
4-valley density at eps: x, n (1/A^3), n (1/cm^3), n/n_Kane, n/n_parabolic
 0.0 8.7638e-06 8.7638e+18 0.394 1.510
 0.2 6.4050e-06 6.4050e+18 0.529 2.262
 0.4 3.3094e-06 3.3094e+18 0.773 none
 0.6 1.0973e-05 1.0973e+19 0.906 1.910
 0.8 2.3622e-05 2.3622e+19 1.062 1.007
 1.0 4.2419e-05 4.2419e+19 1.238 0.603
weight-1/2 semi-axes x=0.6: kt 0.03137, kl 0.09354 1/A
weight-1/2 semi-axes x=0.8: kt 0.04437, kl 0.13228 1/A
weight-1/2 semi-axes x=1.0: kt 0.05434, kl 0.16201 1/A
threshold D, axis t: valence 0.360, conduction 0.600, gap 0.450 eV
threshold D, axis l: valence 0.250, conduction 0.500, gap 0.333 eV
valence curvature along z changes sign at x = 0.900
x=1 valence maximum: R = 0.15811 eV, s = 0.04805 eV, kz = 0.07941 1/A
 E = -0.14610 eV, 0.00390 eV above L, L6- weight 0.860
|C(+i)| per valley: x=0.2 0, x=0.6 1; with B reversed 1, 0
mirror Chern jump, two valleys: 2
L points: total 4, in weak-index planes [2, 2, 2], in mirror plane 2
every check passed
```
